\section*{Decay length of a double-gate body: parabolic model and exact mode}

\section{The problem}

A semiconductor body of thickness $t_s$ and relative permittivity $\varepsilon_s$ lies between two gates held at the same potential. Each gate is separated from the body by an insulator of thickness $t_i$ and relative permittivity $\varepsilon_i$. The coordinate $x$ runs along the channel, $y$ runs from gate to gate, and $y=0$ is the midplane. The structure is uniform in the third direction, any doping is uniform, and the device is in subthreshold, so that mobile charge is neglected.

The source and drain disturb the potential near the channel ends. In the parabolic approximation the disturbance is given a parabolic dependence on $y$ that meets the boundary conditions at the gates, and Poisson's equation is imposed on the midplane, where the slowest symmetric disturbance is largest.

\begin{enumerate}
\item Find the lateral decay length in this approximation.
\item Find the exact decay length of the slowest symmetric disturbance.
\item By what percentage, and in which direction, does the first differ from the second as $t_i\to0$ at fixed $t_s$, $\varepsilon_s$ and $\varepsilon_i$?
\end{enumerate}

\section{What has to decay}

In atomic units Poisson's equation is $\nabla\cdot(\varepsilon\nabla\varphi)=-4\pi\rho$. Let $\varphi$ be measured from the gate potential, corrected for the flat-band voltage, so that $\varphi=0$ on both gates. Far from the ends the potential is a function $\varphi_\infty(y)$ that carries the whole fixed charge. Write $\varphi=\varphi_\infty(y)+u(x,y)$. Both $\varphi$ and $\varphi_\infty$ obey Poisson's equation with the same $\rho$, so subtraction leaves
\begin{equation}
\nabla\cdot(\varepsilon\nabla u)=0,\qquad u=0\ \text{on the gates}.
\end{equation}
Inside each layer this is Laplace's equation, $u_{xx}+u_{yy}=0$. At each interface $u$ and $\varepsilon u_y$ are continuous. Uniform doping has dropped out and cannot affect the decay length.

\section{A tempting solution}

In the body take
\begin{equation}
u=c(x)+a(x)\,y^2 .
\label{eq:par}
\end{equation}
In the insulator take a uniform normal field: $u$ falls linearly from its surface value $u_s=c+at_s^2/4$ to zero over the distance $t_i$, with slope $-u_s/t_i$. At $y=t_s/2$ the slope in the body is $2a\,(t_s/2)=at_s$. Continuity of $\varepsilon u_y$ gives
\begin{equation}
\varepsilon_s a t_s=-\frac{\varepsilon_i u_s}{t_i}
\quad\Longrightarrow\quad
u_s=-\kappa\, t_s t_i\,a,\qquad \kappa=\frac{\varepsilon_s}{\varepsilon_i}.
\label{eq:us}
\end{equation}
Since $c=u_s-at_s^2/4$,
\begin{equation}
c=-a\left(\kappa t_st_i+\frac{t_s^2}{4}\right).
\label{eq:c}
\end{equation}

Now comes the tempting step. By \eqref{eq:us} and \eqref{eq:c} the ratio $u_s/c$ does not depend on $x$, so the surface and midplane potentials decay with the same length. It seems not to matter on which line Laplace's equation is imposed, and the surface gives the shorter algebra. There $u_{xx}=u_s''$ and $u_{yy}=2a$, so
\begin{equation}
u_s''=-2a=\frac{2u_s}{\kappa t_st_i}
\quad\Longrightarrow\quad
\lambda_{\rm surf}^2=\frac{\varepsilon_s t_st_i}{2\varepsilon_i}.
\end{equation}
As $t_i\to0$ this length vanishes. The conclusion would be that the parabolic approximation lets no disturbance enter the body, an underestimate of 100 percent.

\section{Where it fails}

The constant ratio $u_s/c$ is correct. The fault is the belief that the parabola can obey Laplace's equation on both lines. For a decay $e^{-qx}$ the function \eqref{eq:par} leaves the residual
\begin{equation}
u_{xx}+u_{yy}=q^2(c+ay^2)+2a .
\end{equation}
If it is to vanish at $y=0$ and at $y=t_s/2$, subtraction of the two conditions gives $q^2at_s^2/4=0$, hence $a=0$ and no disturbance. Each choice of line therefore defines a different model with its own $q$.

The surface is the worst choice in the limit asked for. When the gate touches the body, $u=0$ all along the surface, so $u_{xx}=0$ there, and Laplace's equation makes the true transverse curvature $u_{yy}$ zero there too. The parabola has the same curvature $2a$ at every $y$. As $t_i\to0$ the ratio $a/c$ stays finite, tending to $-4/t_s^2$, while $u_s/a$ vanishes by \eqref{eq:us}. The surface condition $q^2u_s=-2a$ can then be met only by $q\to\infty$, so the disturbance dies at once.

\section{The right solution}

\subsection{Parabola with the midplane condition}

On the midplane $u_{xx}=c''$ and $u_{yy}=2a$. With $a$ from \eqref{eq:c},
\begin{equation}
c''=-2a=\frac{2c}{\kappa t_st_i+t_s^2/4}=\frac{c}{\lambda_p^2},
\qquad
\lambda_p^2=\frac{t_s^2}{8}+\frac{\varepsilon_st_st_i}{2\varepsilon_i}.
\label{eq:lp}
\end{equation}
This answers the first question. For $t_i\to0$, $\lambda_p\to t_s/(2\sqrt2)=0.3536\,t_s$.

\subsection{Exact modes}

Put $u=e^{-kx}Y(y)$. The same $k$ must hold in all layers, because the interface conditions hold at every $x$. Laplace's equation becomes $Y''=-k^2Y$. The solution symmetric about the midplane, and the one that vanishes at the gate $y=t_s/2+t_i$, are
\begin{equation}
Y=A\cos ky\ \ \text{(body)},\qquad
Y=B\sin k\!\left(\tfrac{t_s}{2}+t_i-y\right)\ \ \text{(insulator)}.
\end{equation}
Continuity of $Y$ and of $\varepsilon Y'$ at $y=t_s/2$ requires
\begin{align}
A\cos\frac{kt_s}{2}&=B\sin kt_i,\\
-\varepsilon_sAk\sin\frac{kt_s}{2}&=-\varepsilon_iBk\cos kt_i .
\end{align}
Dividing the second line by the first, and multiplying by $\tan kt_i$, gives
\begin{equation}
\tan\frac{kt_s}{2}\,\tan kt_i=\frac{\varepsilon_i}{\varepsilon_s}.
\label{eq:exact}
\end{equation}
Between $k=0$ and the smaller of $\pi/t_s$ and $\pi/(2t_i)$ both tangents are positive and increasing, and their product runs from zero to infinity. There is one root in this interval. It is the smallest $k$, and $\lambda=1/k$ is the length asked for in the second question.

A case that can be solved at once is $\varepsilon_i=\varepsilon_s$. Then $\tan\alpha\tan\beta=1$ means $\alpha+\beta=\pi/2$, and $\lambda=(t_s+2t_i)/\pi$. This is the result for a uniform slab between gates a distance $t_s+2t_i$ apart, as it must be.

\subsection{The limit of a vanishing insulator}

Let $\delta=\pi/2-kt_s/2$, so that $\tan(kt_s/2)=1/\tan\delta$. Equation \eqref{eq:exact} becomes
\begin{equation}
\tan\delta=\kappa\tan kt_i .
\label{eq:delta}
\end{equation}
Since $k<\pi/t_s$ stays bounded, the right side vanishes with $t_i$. Hence $\delta\to0$, $k\to\pi/t_s$, and
\begin{equation}
\lambda\to\frac{t_s}{\pi},\qquad
\frac{\lambda_p}{\lambda}\to\frac{\pi}{2\sqrt2}=1.1107 .
\end{equation}
The parabolic approximation with the midplane condition overestimates the decay length by 11.1 percent of the exact value.

The slowest mode must also be present in the disturbance. For $t_i=0$, no fixed charge and a constant value $V$ on the end plane $x=0$, its midplane amplitude is the projection
\begin{equation}
\frac{2}{t_s}\int_{-t_s/2}^{t_s/2}V\cos\frac{\pi y}{t_s}\,dy
=\frac{2V}{t_s}\,\frac{2t_s}{\pi}=\frac{4V}{\pi}.
\end{equation}
A finite-difference solution of the two-dimensional problem for this case, with 40 intervals across the body and a length of $4t_s$, tests these statements. It gives a decay length of $0.3185\,t_s$ against $t_s/\pi=0.3183\,t_s$, and an amplitude of $1.276\,V$ against $1.273\,V$. With a uniform charge added, the end value of $u$ becomes $V-\varphi_\infty(y)$, which changes the amplitude, but the decay length is again $0.3185\,t_s$.

\subsection{Why the parabola is too long}

On the midplane Laplace's equation reads $k^2=-Y''(0)/Y(0)$: the decay rate is set by the transverse curvature at the centre. A parabola that vanishes at both gates, $Y\propto t_s^2/4-y^2$, has
\begin{equation}
-\frac{Y''(0)}{Y(0)}=\frac{2}{t_s^2/4}=\frac{8}{t_s^2},
\end{equation}
while the cosine has $\pi^2/t_s^2=9.87/t_s^2$. Both fall from the same central value to zero over the same distance. The cosine has its curvature concentrated near the centre and none at the gate; the parabola spreads it evenly and has too little at the centre. It therefore decays too slowly along $x$.

In this limit the sign of the error belongs to the midplane condition and not to the parabola as such. Suppose Laplace's equation is averaged over the body instead. The mean of $y^2$ is $t_s^2/12$, so for $t_i=0$, where $c=-at_s^2/4$, the mean potential is
\begin{equation}
\bar u=c+\frac{at_s^2}{12}=-\frac{at_s^2}{6},\qquad
\bar u''=-2a=\frac{12}{t_s^2}\,\bar u .
\end{equation}
The length is now $t_s/\sqrt{12}=0.2887\,t_s$, which is 9 percent too short.

A better use of the same parabola follows from multiplying $Y''=-k^2Y$ by $Y$ and integrating by parts, with $Y=0$ at the gates:
\begin{equation}
k^2=\frac{\int Y'^2\,dy}{\int Y^2\,dy}
\;\longrightarrow\;
\frac{t_s^3/3}{t_s^5/30}=\frac{10}{t_s^2}
\end{equation}
for $Y=t_s^2/4-y^2$. The length $t_s/\sqrt{10}=0.3162\,t_s$ is only 0.7 percent too short.

\section{How thin is thin enough?}

Let $r=\varepsilon_st_i/(\varepsilon_it_s)=\kappa t_i/t_s$. The tangent and its inverse are odd functions, so \eqref{eq:delta} gives $\delta=\kappa kt_i+O(t_i^3)$. Inserting $\delta=\pi/2-kt_s/2$,
\begin{equation}
k\left(\frac{t_s}{2}+\kappa t_i\right)=\frac{\pi}{2}+O(t_i^3)
\quad\Longrightarrow\quad
\lambda=\frac{t_s}{\pi}(1+2r)+O(t_i^3).
\end{equation}
Equation \eqref{eq:lp} is $\lambda_p=t_s\sqrt{1+4r}/(2\sqrt2)$. Since $1+4r=(1+2r)^2-4r^2$,
\begin{equation}
\frac{\lambda_p}{\lambda}
=\frac{\pi}{2\sqrt2}\sqrt{1-\frac{4r^2}{(1+2r)^2}}+O(t_i^3)
=\frac{\pi}{2\sqrt2}\left(1-2r^2\right)+O(t_i^3).
\label{eq:ratio}
\end{equation}
To first order both lengths grow by the same fraction $2r$, so the ratio has no linear correction. The roots of \eqref{eq:exact} at $r=10^{-4}$, with $\varepsilon_s=11.7$ and $\varepsilon_i=40$, give 2.006 in place of the factor 2 before $r^2$.

A small $r$ alone is not sufficient. Let $\varepsilon_i\to\infty$ at fixed $t_i$. The right side of \eqref{eq:exact} diverges, and the root moves to the upper end of its interval:
\begin{equation}
\lambda\to\max\left(\frac{t_s}{\pi},\,\frac{2t_i}{\pi}\right).
\end{equation}
For $t_i<t_s/2$ the earlier limit returns. For a thicker layer the insulator sets the decay length, $2t_i/\pi$, which the parabola misses because it ignores the lateral field there. Besides being electrically thin, the insulator must be thinner than half the body, and well below that value if $r$ is only moderately small.

\section{A silicon body with TiO$_2$}

Take a silicon body with $t_s=8.0$ nm and $\varepsilon_s=11.7$, TiO$_2$ layers with $t_i=2.0$ nm and $\varepsilon_i=40$, and a channel of length $L=20$ nm at 300 K. The material values are rough. The high permittivity of TiO$_2$ makes $r=11.7\times2.0/(40\times8.0)=0.073$ small for a layer of practical thickness.

For a vanishing insulator the exact length is $8.0/\pi=2.546$ nm (25.46 \AA) and the parabolic one is $8.0/(2\sqrt2)=2.828$ nm (28.28 \AA). With the actual layer,
\begin{equation}
\lambda_p=2.828\sqrt{1+4\times0.0731}=3.216\ \text{nm},\qquad
\lambda=2.979\ \text{nm},
\end{equation}
and the overestimate is 7.9 percent. Equation \eqref{eq:ratio} without its cubic term would give 9.9 percent. The difference comes mainly from the lateral field in the insulator. Without that field $\tan kt_i$ in \eqref{eq:exact} would be replaced by $kt_i$, and the overestimate would be 10.3 percent. But $kt_i=2.0/2.979=0.67$ is not small, and $\tan0.67=0.79$ exceeds its argument noticeably. For 1.0 nm and 0.5 nm of TiO$_2$ the overestimate is 10.5 and 11.0 percent. For thicker layers the error changes sign: it is $+2.8$ percent at 3.0 nm and $-4.3$ percent at 4.0 nm.

The relative error in the disturbance grows from each end towards mid-channel. If the slowest mode has midplane amplitude $A$ at both ends, the symmetric solution of $X''=X/\lambda^2$ gives at mid-channel
\begin{equation}
u\!\left(\tfrac L2,0\right)=\frac{A}{\cosh(L/2\lambda)} .
\end{equation}
For $A=0.20$ V and $t_i=0$ the exact value is $200/\cosh3.93=7.9$ mV, and the parabola gives $200/\cosh3.54=11.6$ mV, 48 percent more. With 2.0 nm of TiO$_2$ the values are 13.9 and 17.8 mV, a difference of 28 percent. The next symmetric mode has a length of 1.27 nm and is much weaker at mid-channel for comparable end amplitudes. Because $t_s=4t_i$ here, it has $k=\pi/(2t_i)$, where $\cos kt_i$ and $\sin(kt_s/2)$ both vanish. It satisfies the two interface conditions but is lost in the division that leads to \eqref{eq:exact}, whose next root gives 0.81 nm.

\section{The model beside a real device}

The body thickness and channel length are in the range of modern fin transistors, but TiO$_2$ directly on silicon is not a typical gate stack. Its conduction-band offset is small. With a rough 0.1 eV, the thermal factor $e^{-0.1\,{\rm eV}/kT}$ is 0.02, and the gate would leak. Practical high-permittivity stacks have a thin oxide next to the silicon, which adds to the electrical thickness of the insulator. With 0.5 nm of SiO$_2$ ($\varepsilon=3.9$) under the same TiO$_2$, the sum of $\varepsilon_st_i/(\varepsilon_it_s)$ over the two layers is 0.26 instead of 0.073, the exact length rises from 2.98 to 3.80 nm, and the parabolic overestimate becomes 6.3 percent. The 11 percent is thus a limiting value, and this stack stays below it.

The other effects on the decay length estimated here are smaller. Doubling the lateral permittivity of TiO$_2$, as a rough allowance for anisotropy, lengthens $\lambda$ by 2.9 percent; lowering its permittivity by a quarter lengthens it by 4.4 percent. Crystalline TiO$_2$ can have a much higher permittivity than 40; a value of 80 shortens $\lambda$ by 7 percent. Mobile electrons shorten $\lambda$ by 1 percent at a density of $4\times10^{16}$ cm$^{-3}$. If the undisturbed density is $10^{15}$ cm$^{-3}$, the Boltzmann factor of the disturbance brings it to that level within about 2.2 nm of each end. There the neglect of mobile charge is least accurate, and $A$ is best read as the amplitude extrapolated to the end. Well above threshold, mobile charge shortens the decay length substantially, and the model no longer applies.

Between hard walls the confinement energies would be 6 and 31 meV for masses of 0.92 and 0.19 electron masses, or about 0.25 and 1.2 times $kT=26$ meV; the low barrier of TiO$_2$ makes them smaller. These masses apply to (100) surfaces; for (110) fin sidewalls they are about 0.32 and 0.19, giving 19 and 31 meV. They change the carrier density, but not Laplace's equation in a body nearly empty of carriers. Tunnelling through the top of the source-drain barrier, treated as parabolic with the lighter mass, raises the current by a few percent; the exact figure depends on the barrier's shape and on reflection at the channel ends.

The peak lateral field of the mode, $A/\lambda=0.67$ MV/cm, is above the rough breakdown field of bulk silicon, a few tenths of a MV/cm. For the assumed $A$ the associated drop, at most 0.2 V, is far below the 1.1 eV gap divided by the electron charge, so this drop alone cannot give an electron the energy to create a pair. This holds only for so small an amplitude. A source doped to $10^{20}$ cm$^{-3}$ against a channel density of $10^{15}$ cm$^{-3}$ already gives a drop of about 0.3 V. A drain bias of 0.7 V raises the drop at that end to about 1 V, close to the gap, with a field several times larger. The numerical output follows.

\section*{Values computed for the example and the checks}
\begin{verbatim}
2D decay length/ts, undoped: 0.3185
2D decay length/ts, doped: 0.3185
2D midplane mode amplitude/end value: 1.276
midplane curvature*ts^2/value, 2D: 9.86
midplane curvature*ts^2/value, parabola: 8.00
value at y=ts/4 over midplane, 2D: 0.707
value at y=ts/4 over midplane, parabola: 0.750
exact length/ts, ti=0: 0.3183
parabola length/ts, midplane, ti=0: 0.3536
parabola length/ts, surface, ti=0: 0.0000
parabola length/ts, average, ti=0: 0.2887
parabola length/ts, energy quotient, ti=0: 0.3162
ratio midplane parabola/exact, ti=0: 1.1107
overestimate, ti=0: 11.07 %
coefficient of r^2 in relative deficit: 2.006
silicon thickness: 8.0 nm; permittivity: 11.7
TiO2 thickness: 2.0 nm; permittivity: 40.0
channel length: 20.0 nm
temperature: 300 K; kT: 25.85 meV
end amplitude: 0.20 V
r = eps_s ti/(eps_i ts): 0.0731
exact length, ti=0: 2.546 nm = 25.46 angstrom
parabolic length, ti=0: 2.828 nm = 28.28 angstrom
exact length, TiO2: 2.979 nm
parabolic length, TiO2: 3.216 nm
length ratio at TiO2 2.0 nm: 1.0792
length ratio at TiO2 1.0 nm: 1.1049
length ratio at TiO2 0.5 nm: 1.1096
length ratio at TiO2 0.1 nm: 1.1107
mid-channel, exact, ti=0: 7.88 mV
mid-channel, parabolic, ti=0: 11.65 mV
mid-channel, exact, TiO2: 13.93 mV
mid-channel, parabolic, TiO2: 17.81 mV
second symmetric mode length: 1.273 nm
SiO2 interlayer: 0.5 nm; permittivity: 3.9
exact length with interlayer: 3.802 nm
parabolic length with interlayer: 4.042 nm
length ratio with interlayer: 1.0632
length change, lateral TiO2 eps x2: 2.92 %
length change, TiO2 eps -25%: 4.36 %
assumed minimum electron density: 1.0e+15 cm^-3
density shortening length by 1%: 4.02e+16 cm^-3
end zone with stronger screening: 2.20 nm
confinement energy, mass 0.92 m_e: 6.4 meV
confinement energy, mass 0.19 m_e: 30.9 meV
source-drain current factor, tunnelling: 1.040
peak lateral field in silicon: 0.67 MV/cm
peak normal mode field in TiO2: 0.24 MV/cm
silicon gap, rough: 1.1 eV
TiO2 band offset, rough: 0.1 eV
thermal factor over TiO2 offset: 0.021
SiO2 barrier: 3.1 eV; mass: 0.5 m_e
tunnelling factor of interlayer: 1.7e-03
\end{verbatim}
